# Sidewall dose from a tilted ion beam averaged over wafer rotation: a program that tests the result

```python
"""Sidewall dose under a tilted beam with continuous wafer rotation.

Result under test: an unshadowed vertical wall receives D*sin(tilt)/pi ions
per unit wall area, where
  D     = ions per unit area of a plane normal to the beam (whole implant),
  tilt  = angle between the beam and the wafer normal,
  psi   = beam azimuth measured from the outward normal of the wall,
  gap   = distance to an opposite parallel wall of equal top height,
  depth = distance below the common top of both walls,
  lean  = angle by which a tapered wall leans back from the vertical.
Lengths are in nm, doses in ions/cm^2.
"""
import numpy as np
from scipy.stats import norm

rng = np.random.default_rng(12345)

# Inputs: rough typical values for a boron trench-sidewall implant in silicon
fluence = 2.0e13
energy_keV = 10.0
tilt_deg = 25.0
trench_depth, mask_height = 350.0, 150.0
wide_gap, narrow_gap = 300.0, 150.0
lean_deg, tilt_error_deg = 3.0, 1.0
ion_range, straggle = 40.0, 20.0
turns = 20

tilt = np.radians(tilt_deg)
lean = np.radians(lean_deg)
height = trench_depth + mask_height
wall_factor = np.sin(tilt) / np.pi


def shadow_factor(depth, gap):
    """Dose relative to an unshadowed wall, from the derived formula."""
    c = np.minimum(1.0, gap / (depth * np.tan(tilt)))
    return 1.0 - np.sqrt(1.0 - c**2)


# Ray tracing: uniform rays over a square normal to the beam
side = 1.42 * height          # square covers the wall from every azimuth
rays_per_batch, batches = 1_000_000, 5
ray_density = rays_per_batch * batches / side**2
edges = np.array([0.0, 300.0, 350.0, 400.0, 450.0, 500.0])
wall_counts = np.zeros(len(edges) - 1)
top_count = 0
post_count = 0
post_radius = 100.0
for _ in range(batches):
    u = side * (rng.random(rays_per_batch) - 0.5)
    v = side * (rng.random(rays_per_batch) - 0.5)
    psi = 2 * np.pi * rng.random(rays_per_batch)
    cp, sp = np.cos(psi), np.sin(psi)
    # starting points on the square; beam direction (bx, by, bz)
    px = -u * sp + v * np.cos(tilt) * cp
    py = u * cp + v * np.cos(tilt) * sp
    pz = -height / 2 - v * np.sin(tilt)
    bx, by, bz = -np.sin(tilt) * cp, -np.sin(tilt) * sp, -np.cos(tilt)
    # wall in the plane x = 0, facing +x; opposite wall fills x > gap, z < 0
    t = -px / bx
    y_hit, z_hit = py + t * by, pz + t * bz
    z_at_opposite = pz + (narrow_gap - px) / bx * bz
    hit = ((bx < 0) & (np.abs(y_hit) < height / 2) & (z_hit < 0)
           & (z_hit > -height) & (z_at_opposite > 0))
    wall_counts += np.histogram(-z_hit[hit], bins=edges)[0]
    # open horizontal patch at the centre of the ray square
    t = (-height / 2 - pz) / bz
    top_count += np.sum((np.abs(px + t * bx) < height / 2)
                        & (np.abs(py + t * by) < height / 2))
    # round vertical post under a beam of fixed azimuth zero
    inside = np.abs(u) < post_radius
    uu, vv = u[inside], v[inside]
    t = ((np.sqrt(post_radius**2 - uu**2) - vv * np.cos(tilt))
         / (-np.sin(tilt)))
    z_post = -height / 2 - vv * np.sin(tilt) - t * np.cos(tilt)
    post_count += np.sum((z_post < 0) & (z_post > -height))

traced = wall_counts / (height * np.diff(edges)) / ray_density
predicted = np.array([
    wall_factor * np.mean(shadow_factor(
        lo + (np.arange(2000) + 0.5) * (hi - lo) / 2000, narrow_gap))
    for lo, hi in zip(edges[:-1], edges[1:])])
# tolerance: five standard deviations of the counting noise
assert np.all(np.abs(traced / predicted - 1) < 5 / np.sqrt(wall_counts))
assert abs(traced[0] / wall_factor - 1) < 5 / np.sqrt(wall_counts[0])
traced_top = top_count / height**2 / ray_density
assert abs(traced_top / np.cos(tilt) - 1) < 5 / np.sqrt(top_count)
traced_post = post_count / (2 * np.pi * post_radius * height) / ray_density
assert abs(traced_post / wall_factor - 1) < 5 / np.sqrt(post_count)


def flux_on_face(normal, tilt_angle, azimuths):
    """Intercepted beam area per unit face area, for each azimuth."""
    toward_source = np.array([np.sin(tilt_angle) * np.cos(azimuths),
                              np.sin(tilt_angle) * np.sin(azimuths),
                              np.cos(tilt_angle) * np.ones_like(azimuths)])
    return np.maximum(0.0, np.asarray(normal) @ toward_source)


# Any tilt and any wall orientation
n_az = 100_000
azimuths = 2 * np.pi * (np.arange(n_az) + 0.5) / n_az
for angle_deg in (7.0, 25.0, 45.0, 70.0):
    for wall_deg in (0.0, 33.0, 200.0):
        a, w = np.radians(angle_deg), np.radians(wall_deg)
        mean_flux = flux_on_face([np.cos(w), np.sin(w), 0.0], a,
                                 azimuths).mean()
        assert abs(mean_flux / (np.sin(a) / np.pi) - 1) < 1e-6

# Four equal stops instead of continuous rotation
stops = np.arange(4) * np.pi / 2
quad = {}
for wall_deg in (0.0, 20.0, 45.0):
    w = np.radians(wall_deg)
    quad[wall_deg] = flux_on_face([np.cos(w), np.sin(w), 0.0], tilt,
                                  stops).mean()
    formula = np.sin(tilt) * (abs(np.cos(w)) + abs(np.sin(w))) / 4
    assert abs(quad[wall_deg] - formula) < 1e-12

# Tapered wall
A, B = np.sin(tilt) * np.cos(lean), np.cos(tilt) * np.sin(lean)
taper_open = (np.sqrt(A**2 - B**2) + B * np.arccos(-B / A)) / np.pi
taper_masked = A / np.pi + B / 2
taper_flux = flux_on_face([np.cos(lean), 0.0, np.sin(lean)], tilt, azimuths)
assert abs(taper_flux.mean() / taper_open - 1) < 1e-6
front_only = np.where(np.cos(azimuths) > 0, taper_flux, 0.0).mean()
assert abs(front_only / taper_masked - 1) < 1e-4  # cut lies between grid points

# Incomplete last turn: every start azimuth, total of 20 to 21 turns
steps = 720
az = 2 * np.pi * (np.arange(steps * (turns + 2)) + 0.5) / steps
running = np.concatenate(([0.0], np.cumsum(np.maximum(0.0, np.cos(az)))))
start = np.arange(steps)[:, None]
length = turns * steps + np.arange(steps)[None, :]
deviation = np.pi * (running[start + length] - running[start]) / length - 1
edge_angle = np.arccos(1 / np.pi)
turn_constant = np.sin(edge_angle) - edge_angle / np.pi
scaled = deviation * length / steps
assert abs(scaled.max() - turn_constant) < 1e-3   # finite azimuth step
assert abs(scaled.min() + turn_constant) < 1e-3

# Stopping points outside the wall, from a Gaussian cloud; ions that leave
# the wall at any time are more numerous
psi_front = np.pi * ((np.arange(20_000) + 0.5) / 20_000 - 0.5)
weight = np.cos(psi_front)
outside = norm.cdf(-ion_range * np.sin(tilt) * weight / straggle)
lost = np.sum(weight * outside) / np.sum(weight)
sin_psi = 2 * rng.random(400_000) - 1     # arriving ions weighted by cos(psi)
stop_depth = (ion_range * np.sin(tilt) * np.sqrt(1 - sin_psi**2)
              + straggle * rng.standard_normal(400_000))
assert abs(np.mean(stop_depth < 0) - lost) < 0.005

# Numbers for the example
wall_dose = fluence * wall_factor
wide_limit = wide_gap / np.tan(tilt)
narrow_limit = narrow_gap / np.tan(tilt)
assert wide_limit > height > narrow_limit
tapered_gap = wide_gap - trench_depth * np.tan(lean)
assert tapered_gap / np.tan(tilt) > height
bottom_factor = shadow_factor(height, narrow_gap)
tilt_change = np.sin(tilt + np.radians(tilt_error_deg)) / np.sin(tilt) - 1

print("INPUTS (rough typical values)")
print(f"boron energy: {energy_keV:.0f} keV")
print(f"tilt: {tilt_deg:.0f} deg")
print(f"fluence normal to beam D: {fluence:.2e} cm^-2")
print(f"trench depth, mask height: {trench_depth:.0f}, {mask_height:.0f} nm")
print(f"wide gap, narrow gap: {wide_gap:.0f}, {narrow_gap:.0f} nm")
print(f"range, straggle: {ion_range:.0f}, {straggle:.0f} nm")
print("MAIN RESULT")
print(f"sin(tilt), cos(tilt): {np.sin(tilt):.4f}, {np.cos(tilt):.4f}")
print(f"wall dose / D, formula: {wall_factor:.4f}")
print(f"wall dose / D, traced rays, top 300 nm: {traced[0]:.4f}")
print(f"post side dose / D, traced rays: {traced_post:.4f}")
print(f"top dose / D, formula and traced: {np.cos(tilt):.4f}, "
      f"{traced_top:.4f}")
print(f"wall dose: {wall_dose:.3e} cm^-2")
print(f"wall dose in ions per nm^2: {wall_dose * 1e-14:.4f}")
print(f"top dose: {fluence * np.cos(tilt):.3e} cm^-2")
print(f"wall dose if {fluence:.1e} cm^-2 is per wafer area: "
      f"{fluence * np.tan(tilt) / np.pi:.3e} cm^-2")
print("SHADOWING")
print(f"height from trench bottom to mask top: {height:.0f} nm")
print(f"unshadowed depth, wide gap: {wide_limit:.0f} nm")
print(f"unshadowed depth, narrow gap: {narrow_limit:.0f} nm")
print(f"c at bottom, narrow gap: {narrow_limit / height:.4f}")
print(f"direct dose at bottom / unshadowed dose, narrow gap: {bottom_factor:.4f}")
print(f"direct dose at bottom, narrow gap: {wall_dose * bottom_factor:.3e} cm^-2")
for lo, hi, tr, pr in zip(edges[1:-1], edges[2:], traced[1:], predicted[1:]):
    print(f"dose / D at {lo:.0f}-{hi:.0f} nm, narrow gap, traced, formula: "
          f"{tr:.4f}, {pr:.4f}")
print("ROTATION")
print(f"four stops, wall at 0 deg, change: "
      f"{100 * (quad[0.0] / wall_factor - 1):+.1f} %")
print(f"four stops, wall at 45 deg, change: "
      f"{100 * (quad[45.0] / wall_factor - 1):+.1f} %")
print(f"incomplete-turn constant (error times turns): {turn_constant:.4f}")
print(f"largest error found for {turns} to {turns + 1} turns: "
      f"{100 * np.abs(deviation).max():.2f} %")
print("NEGLECTED EFFECTS")
print(f"wall lean: {lean_deg:.0f} deg")
print(f"lean, beam from behind blocked: "
      f"{100 * (taper_masked / wall_factor - 1):+.1f} %")
print(f"lean, beam from behind open: "
      f"{100 * (taper_open / wall_factor - 1):+.1f} %")
print(f"tilt error of {tilt_error_deg:+.0f} deg: {100 * tilt_change:+.1f} %")
print(f"stopping points outside wall, Gaussian estimate: {100 * lost:.0f} %")
print(f"retained wall dose by that estimate: "
      f"{wall_dose * (1 - lost):.1e} cm^-2")
print(f"downward shift, straight mask path of one range: "
      f"{ion_range * np.cos(tilt):.0f} nm")
print("OK")
```

Printed output:

```
INPUTS (rough typical values)
boron energy: 10 keV
tilt: 25 deg
fluence normal to beam D: 2.00e+13 cm^-2
trench depth, mask height: 350, 150 nm
wide gap, narrow gap: 300, 150 nm
range, straggle: 40, 20 nm
MAIN RESULT
sin(tilt), cos(tilt): 0.4226, 0.9063
wall dose / D, formula: 0.1345
wall dose / D, traced rays, top 300 nm: 0.1346
post side dose / D, traced rays: 0.1343
top dose / D, formula and traced: 0.9063, 0.9057
wall dose: 2.690e+12 cm^-2
wall dose in ions per nm^2: 0.0269
top dose: 1.813e+13 cm^-2
wall dose if 2.0e+13 cm^-2 is per wafer area: 2.969e+12 cm^-2
SHADOWING
height from trench bottom to mask top: 500 nm
unshadowed depth, wide gap: 643 nm
unshadowed depth, narrow gap: 322 nm
c at bottom, narrow gap: 0.6434
direct dose at bottom / unshadowed dose, narrow gap: 0.2344
direct dose at bottom, narrow gap: 6.307e+11 cm^-2
dose / D at 300-350 nm, narrow gap, traced, formula: 0.1137, 0.1140
dose / D at 350-400 nm, narrow gap, traced, formula: 0.0657, 0.0662
dose / D at 400-450 nm, narrow gap, traced, formula: 0.0468, 0.0469
dose / D at 450-500 nm, narrow gap, traced, formula: 0.0353, 0.0357
ROTATION
four stops, wall at 0 deg, change: -21.5 %
four stops, wall at 45 deg, change: +11.1 %
incomplete-turn constant (error times turns): 0.5511
largest error found for 20 to 21 turns: 2.70 %
NEGLECTED EFFECTS
wall lean: 3 deg
lean, beam from behind blocked: +17.5 %
lean, beam from behind open: +18.1 %
tilt error of +1 deg: +3.7 %
stopping points outside wall, Gaussian estimate: 26 %
retained wall dose by that estimate: 2.0e+12 cm^-2
downward shift, straight mask path of one range: 36 nm
OK
```
